Magnetoelectric subbands of a parabolic wire

Premises and conventions. An electron of charge −e, with e > 0, and constant isotropic effective mass m moves in the xy plane. Its motion along z is frozen in one state, whose energy is the zero of energy. The wire runs along x, with periodic boundary conditions over a length L, and is confined across by V(y) = mω₀²y²/2. The frequency ω₀ > 0 is taken to be independent of the field and of the number of electrons. A uniform magnetic field B ≥ 0 points along +z, and ω_c = eB/m. The electrons are independent, the temperature is zero, and the Zeeman energy is set to zero, so each orbital state has room for two electrons of equal energy. Planck's constant is h = 2πħ. All results below hold under these premises.

Problem 1. Beside the spectrum: two parabolas make one

Find the energies and the eigenfunctions.

Solution. Choose the gauge A = (−By, 0, 0). Its curl is B along +z, and it contains no x. For charge −e the kinetic momentum is p + eA, so

Ĥ = (p_x − eBy)²/(2m) + p_y²/(2m) + mω₀²y²/2.

Since p_x commutes with Ĥ, the eigenfunctions can be taken as exp(ikx)/√L times a function of y, with k a multiple of 2π/L. That function obeys a one-dimensional Schrödinger equation with the potential

U_k(y) = (ħk − mω_c y)²/(2m) + mω₀²y²/2 = mΩ²y²/2 − ħkω_c y + ħ²k²/(2m),

where the two curvatures have been added:

Ω² = ω_c² + ω₀². (1)

Completing the square gives

U_k(y) = mΩ²(y − y_k)²/2 + [ħ²k²/(2m)](1 − ω_c²/Ω²),

with the centre

y_k = ħkω_c/(mΩ²). (2)

The last bracket of U_k equals ω₀²/Ω². What remains is a harmonic oscillator of frequency Ω, displaced to y_k and raised by a constant, so

E_n(k) = ħΩ(n + 1/2) + ħ²k²/(2M), M = mΩ²/ω₀², n = 0, 1, 2, … (3)

Each n labels one subband, with its bottom at ε_n = ħΩ(n + 1/2). The transverse eigenfunction is χ_n(y − y_k), where

χ_n(y) = (2ⁿ n! √π ℓ)^(−1/2) H_n(y/ℓ) exp(−y²/(2ℓ²)), ℓ = √(ħ/(mΩ)),

and H_n is the Hermite polynomial. With the present gauge and field direction, y_k has the sign of k. Reversing the field reverses y_k and leaves (3) unchanged, because (3) contains ω_c through its square.

Problem 2. Beside the mass M: where the energy goes

Find the mean velocity along the wire, and split ħ²k²/(2M) into a kinetic and a potential part.

Solution. The velocity operator is (p_x − eBy)/m. The probability density χ_n²(y − y_k) is even about y_k, so the mean of y is y_k and

v = ħk/m − ω_c y_k = (ħk/m)(1 − ω_c²/Ω²) = ħk/M. (4)

This equals the group velocity (1/ħ)dE_n/dk. The canonical momentum ħk = mv + eBy_k thus carries information on both the velocity and the position.

For B > 0, eliminating k between (2) and (4) gives

v = ω₀²y_k/ω_c = V′(y_k)/(eB). (5)

This is a balance of forces along y: the mean Lorentz force +evB cancels the mean confining force −mω₀²y_k. Electrons centred at y > 0 move towards +x, and those centred at y < 0 move towards −x.

From (2) and (4),

mv²/2 = (ω₀²/Ω²) ħ²k²/(2M), V(y_k) = (ω_c²/Ω²) ħ²k²/(2M).

The two fractions add up to 1 by (1), so

ħ²k²/(2M) = mv²/2 + V(y_k).

To gain speed within its subband, an electron has to move sideways and climb the confining potential. The total cost of a speed v is Mv²/2, of which mv²/2 is kinetic and the rest is potential. This is why M exceeds m for B > 0.

Problem 3. Beside the limits: free wire and Landau levels

Recover the limits B → 0 and ω₀ → 0, and count the states per area.

Solution. At B = 0, equations (1) to (3) give Ω = ω₀, M = m and y_k = 0. The subbands are spaced by ħω₀, and states moving in opposite directions share one transverse wave function, of width parameter ℓ₀ = √(ħ/(mω₀)).

For ω₀ → 0 at fixed B > 0 and fixed k, they give Ω → ω_c, 1/M → 0 and y_k → ħk/(eB). The subbands flatten into the Landau levels ħω_c(n + 1/2), and the velocity (4) tends to zero.

The two frequencies are equal at the field

B_w = mω₀/e, (6)

in terms of which Ω/ω₀ = √(1 + B²/B_w²) and M/m = 1 + B²/B_w².

Neighbouring values of k differ by 2π/L, so for B > 0 neighbouring centres differ by Δy = hω_c/(mΩ²L). One subband and one spin direction therefore have, per unit area, a number of centres

1/(LΔy) = (eB/h)(1 + ω₀²/ω_c²).

For ω₀ → 0 this tends to the Landau degeneracy eB/h.

Problem 4. Beside the current: M drops out

Find the current distribution of one state. Then find the conductance of a wire without scattering, joined to two contacts that absorb arriving electrons without reflection.

Solution. The particle current density along x is the probability density times the local velocity (ħk − eBy)/m. With (4),

j(y) = (1/L) χ_n²(y − y_k) [v − ω_c(y − y_k)].

The second term in the bracket is odd about y_k. It describes opposite flows on the two flanks of the state and integrates to zero. The first term integrates to v/L, so the state carries the electric current −ev/L.

The contacts fill the states with k > 0 up to an energy μ₊ and those with k < 0 up to μ₋. Take both energies above ε_n, and let the filled range in subband n be −k₋ < k < k₊. With two spin directions and L dk/(2π) states in dk,

I_n = −(2e/(2π)) ∫ (1/ħ)(dE_n/dk) dk = −(2e/h)[E_n(k₊) − E_n(−k₋)] = −(2e/h)(μ₊ − μ₋).

The velocity has cancelled against the number of states per energy, and neither M nor n survives. Let N subband bottoms lie below both μ₊ and μ₋, and none between them. The voltage between the contacts has the magnitude |μ₊ − μ₋|/e, so the conductance is

G = (2e²/h) N. (7)

For small voltage, N is the number of subbands with ε_n below the equilibrium Fermi energy E_F. The field acts on G through this count.

Problem 5. Beside the centre y_k: how edge states emerge

Locate the states at the Fermi energy, and find the overlap between the two directions of motion for n = 0 and n = 1.

Solution. An occupied subband meets the Fermi energy at k = ±K_n, where by (3)

K_n = √(2M(E_F − ε_n))/ħ. (8)

Define the half-width w of the wire by V(w) = E_F, so that w = √(2E_F/m)/ω₀. Inserting (8) into (2) puts the two centres at ±Y_n, with

Y_n = w (ω_c/Ω) √(1 − ε_n/E_F). (9)

For B > 0 the lowest subband lies outermost, each higher one lies further in, and all centres lie within |y| < w. By (5) the states at +Y_n all move one way and those at −Y_n the other way. These are the edge channels. When ε_n approaches E_F, the two channels of subband n meet in the middle of the wire.

A perturbation u(x) that is uniform across the wire connects K_n with −K_n. Its matrix element is the Fourier component (1/L)∫u(x) exp(2iK_n x) dx times the overlap

O_n = ∫ χ_n(y + Y_n) χ_n(y − Y_n) dy.

Put t = y/ℓ and s_n = Y_n²/ℓ². Equations (2) and (8) give

s_n = 2(ω_c²/ω₀²)(E_F − ε_n)/(ħΩ). (10)

For n = 0 the integrand, taken with respect to t, is exp(−t² − s₀)/√π. For n = 1 it is exp(−t² − s₁)/√π times 2(t² − s₁). The mean of t² with the weight exp(−t²)/√π is 1/2, so

O₀ = exp(−s₀), O₁ = (1 − 2s₁) exp(−s₁). (11)

Both overlaps equal 1 at B = 0. When Y_n is large compared with ℓ, the Gaussian factor suppresses the matrix element for backscattering. At the point where a subband empties, s_n returns to zero and its overlap returns to 1.

Problem 6. Beside the depopulation condition: Fermi energy held fixed

A reservoir holds E_F at a value independent of B. At which field does subband n empty?

Solution. The lowest energy in subband n is ε_n, and it rises with B because Ω does. The subband loses its last electrons when

ħΩ(n + 1/2) = E_F. (12)

Solving for the field with (1) and (6) gives

B_n = B_w √{[E_F/(ħω₀(n + 1/2))]² − 1}. (13)

A positive solution exists if E_F > ħω₀(n + 1/2), which says that the subband is occupied at B = 0. The highest occupied subband empties first, and by (7) each depopulation lowers G by 2e²/h. Written for the reciprocal field, (13) is

1/B_n = [eħ(n + 1/2)/(mE_F)] / √{1 − [ħω₀(n + 1/2)/E_F]²}.

For ω₀ → 0 the square root tends to 1, and the values of 1/B_n are equally spaced. For ω₀ > 0 they lie above that straight line by a factor that grows with n, and the sequence ends with the highest subband occupied at zero field.

Problem 7. Beside the symbol E_F: density held fixed

Now hold the number ρ of electrons per unit length fixed. Condition (12) still applies, but E_F depends on B. Find the depopulation fields, and show how they determine B_w and ρ.

Solution. Subband n is filled from −K_n to K_n with two spin directions, so ρ = (2/π) Σ K_n, summed over the occupied subbands. Define ξ = E_F/(ħΩ) − 1/2, so that E_F − ε_n = ħΩ(ξ − n). With M = mΩ²/ω₀², equation (8) becomes

K_n = (√2/ℓ₀)(Ω/ω₀)^(3/2) √(ξ − n).

Let S(ξ) be the sum of √(ξ − n) over the integers n with 0 ≤ n < ξ. The condition on the density then reads

S(ξ) = η (ω₀/Ω)^(3/2), η = πρℓ₀/(2√2). (14)

The function S is continuous and increases strictly from S(0) = 0 without bound, so (14) has one solution ξ at each field. The right side falls as B grows. Hence ξ falls, the subbands empty one after another, and none refills.

Condition (12) is ξ = n, and at that point S(n) = √1 + √2 + … + √n. For n ≥ 1 and S(n) < η, subband n therefore empties at Ω/ω₀ = [η/S(n)]^(2/3), that is, at the field

B′_n = B_w √{[η/S(n)]^(4/3) − 1}. (15)

The Fermi energy there is

E_F(B′_n) = ħω₀(n + 1/2)[η/S(n)]^(2/3). (16)

The lowest subband empties at no finite field, because the right side of (14) is positive and so ξ > 0.

Squaring (15) gives

B′_n² = B_w² η^(4/3) S(n)^(−4/3) − B_w².

Plotted against S(n)^(−4/3), the squared fields lie on a straight line with intercept −B_w² and slope B_w²η^(4/3). Two depopulation fields thus fix B_w and η. Since ℓ₀² = ħ/(eB_w), they also fix ρ without knowledge of m. The mass is needed to turn B_w into ω₀.

Problem 8. The numbers for a deep-etched InGaAs/InP wire

Represent the wire by the model above with ħω₀ = 8 meV. Take an assumed effective mass of 0.04 times the free electron mass and an assumed zero-field Fermi energy of 30 meV. The results rest on these two assumed parameters and belong to the model.
(a) Find the scales and the filling at B = 0.
(b) Describe the subbands and edge channels at B = 5 T with E_F held fixed.
(c) Find all depopulation fields, for fixed E_F and for fixed ρ.
(d) Find E_F at B = 5 T for fixed ρ.

Solution. (a) The scales are B_w = 2.76 T and ℓ₀ = 15.4 nm, and the full width at the Fermi energy is 2w = 84.5 nm. At zero field ξ = 3.25, so the four subbands n = 0, 1, 2, 3 are occupied and G = 4 × 2e²/h. Equation (14) at Ω = ω₀ gives η = S(ξ) = 4.92, which corresponds to ρ = 2.87 × 10⁶ electrons per cm.

(b) At this field ħω_c = 14.5 meV. Equations (1) and (3) give ħΩ = 16.5 meV and M/m = 4.27, and the width parameter is ℓ = 10.7 nm. The first three subband bottoms are ε₀ = 8.27 meV, ε₁ = 24.8 meV and ε₂ = 41.3 meV. Two of them lie below E_F, so G = 2 × 2e²/h. Equations (8), (4), (9), (10) and (11) give for the two pairs of edge channels:

n = 0: K₀ = 0.312 nm⁻¹, v = 2.12 × 10⁵ m/s, Y₀ = 31.5 nm, s₀ = 8.60, O₀ = 1.8 × 10⁻⁴.

n = 1: K₁ = 0.153 nm⁻¹, v = 1.03 × 10⁵ m/s, Y₁ = 15.4 nm, s₁ = 2.06, O₁ = −0.40.

The outer pair is the faster one, and its overlap is smaller in magnitude than that of the inner pair by a factor of 2200. By Problem 2, a fraction ω_c²/Ω² = 0.766 of the energy above each subband bottom is potential energy.

(c) For fixed E_F, equation (13) gives

B₃ = 1.06 T, B₂ = 3.09 T, B₁ = 6.33 T, B₀ = 20.5 T.

In units of 2e²/h, the conductance falls at these fields from 4 to 3, 2, 1 and 0. Above B₀ the wire is empty.

For fixed ρ, the sums are S(3) = 4.15, S(2) = 2.41 and S(1) = 1. Equations (15) and (16) give

n = 3: B′₃ = 1.40 T, with E_F = 31.4 meV,

n = 2: B′₂ = 3.48 T, with E_F = 32.2 meV,

n = 1: B′₁ = 7.50 T, with E_F = 34.7 meV.

At each of these fields the Fermi energy lies above its zero-field value, so each of the three subbands empties at a higher field than it does for fixed E_F. Above B′₁ the lowest subband holds all the electrons, and G stays at 2e²/h.

(d) The field lies between B′₂ and B′₁, so two subbands are occupied. Equation (14) becomes √ξ + √(ξ − 1) = σ, with σ = η(ω₀/Ω)^(3/2) = 1.66. The product of √ξ + √(ξ − 1) and √ξ − √(ξ − 1) is 1, so the difference equals 1/σ. Adding sum and difference gives

ξ = (σ + 1/σ)²/4 = 1.28, E_F = ħΩ(ξ + 1/2) = 29.4 meV.

This lies below the Fermi energies at both B′₂ and B′₁. At fixed density the Fermi energy of the model wire therefore falls and rises again between these two depopulations, while ξ decreases throughout.